# Why diagonal self-energies misjudge polar-optical scattering in a one-subband wire: a program that tests the result

```python
"""
Result under test: for polar-optical scattering in a homogeneous one-subband
wire, keeping only the diagonal of the self-energy Sigma(x,x') = D(x-x')G(x,x')
on a mesh a replaces the kernel D(q) by the constant a*D(x=0). On a fine mesh
the rate is then proportional to a, forward and backward scattering become
equal, and no single factor repairs both mobility and energy loss.
Symbols (atomic units inside): mass = effective mass, w = phonon energy,
N = Bose occupation, s = transverse Gaussian length, kT = thermal energy,
a = mesh, D = phonon kernel projected on the wire mode, q = momentum transfer.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.special import erfcx, exp1

HA = sc.physical_constants["Hartree energy in eV"][0]
A0 = sc.physical_constants["Bohr radius"][0]
ANG = A0 * 1e10                                  # angstrom per bohr
TAU = sc.physical_constants["atomic unit of time"][0]
PER_PS = 1e-12 / TAU                             # atomic rate -> 1/ps
MOB = A0**2 * sc.e / sc.hbar * 1e4               # atomic mobility -> cm2/Vs

# Rough typical values for a GaAs-like wire
mass, kappa_inf, kappa_0 = 0.067, 10.9, 12.9
w, s, a, T = 0.036 / HA, 30 / ANG, 5 / ANG, 300.0
kT = sc.k * T / sc.e / HA
N = 1 / np.expm1(w / kT)
beta = 1 / kappa_inf - 1 / kappa_0
pre = w * beta / 2


def g(q):
    """exp(z)*E1(z) with z = (q s)^2/2, safe for large z."""
    z = (np.asarray(q, float) * s)**2 / 2
    zs, zl = np.minimum(z, 50), np.maximum(z, 50)
    tail = (1 - 1/zl + 2/zl**2 - 6/zl**3 + 24/zl**4) / zl
    return np.where(z < 50, np.exp(zs) * exp1(zs), tail)


def kernel(q):
    return pre * g(q)


def real_kernel(x):
    return pre * np.sqrt(np.pi/2) / s * erfcx(np.abs(x) / (np.sqrt(2)*s))


D0 = float(real_kernel(0.0))


def flat(mesh, value=D0):
    return lambda q: mesh * value + 0 * q


def channels(E, ker, m=mass):
    """(forward, backward) golden-rule rates: emission, then absorption."""
    E = np.asarray(E, float)
    k, out = np.sqrt(2*m*E), []
    for Ef, occ in ((E - w, N + 1), (E + w, N)):
        is_open = Ef > 0
        kf = np.sqrt(2*m*np.where(is_open, Ef, 1.0))
        c = np.where(is_open, occ*m/kf, 0.0)
        out.append((c*ker(np.abs(k - kf)), c*ker(k + kf)))
    return out


def total_rate(E, ker):
    return float(sum(f + b for f, b in channels(E, ker)))


def momentum_rate(E, ker):
    """Mean rate of relative momentum loss for an electron of energy E."""
    loss = 0.0
    for (f, b), Ef in zip(channels(E, ker), (E - w, E + w)):
        ratio = np.sqrt(max(Ef, 0) / E)
        loss += f*(1 - ratio) + b*(1 + ratio)
    return float(loss)


def mobility(ker, m=mass, rungs=14, nodes=60):
    """Linear Boltzmann equation solved on energy ladders of step w."""
    x, wt = np.polynomial.legendre.leggauss(nodes)
    acc = 0.0
    for u, c in zip((x + 1)/2, wt/2):
        E = w * (u*u + np.arange(rungs))
        (ef, eb), (af, ab) = channels(E, ker, m)
        M = np.diag(ef + eb + af + ab)
        M -= np.diag((ef - eb)[1:], -1) + np.diag((af - ab)[:-1], 1)
        phi = np.linalg.solve(M, np.sqrt(2*E/m))
        acc += c * 2*w*u * np.sum(phi*np.exp(-E/kT))
    return acc / np.sqrt(np.pi*m*kT/2) / kT


def monte_carlo(ker, n=150000, steps=24):
    """Mobility from the time integral of the velocity correlation."""
    rng = np.random.default_rng(7)
    k = rng.normal(size=n) * np.sqrt(mass*kT)
    v0, path = k/mass, np.zeros(n)
    for _ in range(steps):
        E = k*k/(2*mass)
        (ef, eb), (af, ab) = channels(E, ker)
        tot = ef + eb + af + ab
        path += k/mass/tot
        r = rng.random(n)*tot
        emit = r < ef + eb
        fwd = np.where(emit, r < ef, r < ef + eb + af)
        En = np.maximum(E + np.where(emit, -w, w), 1e-12)
        k = np.sign(k)*np.where(fwd, 1, -1)*np.sqrt(2*mass*En)
    y = v0*path/kT
    return y.mean(), y.std()/np.sqrt(n)


# --- Kernels against quadrature of their definitions
for x in (0.3*s, 2*s, 9*s):
    val = quad(lambda r: r*np.exp(-r*r/2)/np.hypot(x/s, r), 0, np.inf)[0]
    assert abs(pre*val/s / real_kernel(x) - 1) < 1e-6
for q in (0.3/s, 1/s, 2/s):
    cosine = 2*quad(lambda y: float(real_kernel(y*s))*s/pre, 0, np.inf,
                    weight="cos", wvar=q*s, epsabs=1e-7, limlst=200)[0]
    transverse = 2*quad(lambda p: p*np.exp(-p*p/2)/((q*s)**2 + p*p),
                        0, np.inf)[0]
    assert abs(cosine/g(q) - 1) < 1e-4
    assert abs(transverse/g(q) - 1) < 1e-6


def origin_value(ker):
    """Kernel at x=0: integral of D(q) over all q, divided by 2 pi."""
    f = lambda y: float(ker(y/s))/pre
    return pre/(np.pi*s)*(quad(f, 0, 1)[0] + quad(f, 1, np.inf)[0])


assert abs(origin_value(kernel)/D0 - 1) < 1e-4

# --- Chain Green function by inversion with open contacts
hop = 1/(2*mass*a*a)
E_th, E_hot = kT/2, 0.08/HA


def phase(E):
    return np.arccos(1 - E/(2*hop))


def chain_inverse(E, n=81):
    th = phase(E)
    M = np.diag(np.full(n, E - 2*hop, complex))
    M += hop*(np.eye(n, k=1) + np.eye(n, k=-1))
    M[0, 0] += hop*np.exp(1j*th)
    M[-1, -1] += hop*np.exp(1j*th)
    return np.linalg.inv(M)


def chain_green(E, sites):
    th = phase(E)
    return -1j*np.exp(1j*th*np.abs(sites))/(2*hop*np.sin(th))


for E in (E_th, E_hot):
    row = chain_inverse(E)[40]
    ref = chain_green(E, np.arange(81) - 40)
    assert np.max(np.abs(row - ref)) < 1e-8*np.max(np.abs(ref))

# --- Rates from the real-space self-energy, full and diagonal
shifts = 2*np.pi/a*np.arange(-2000, 2001)


def mesh_kernel(q):
    return float(np.sum(kernel(q + shifts)))


sites = np.arange(2000001)
Dm = real_kernel(sites*a)
double = np.where(sites == 0, 1.0, 2.0)
for E in (E_th, E_hot):
    ka = phase(E)
    from_sigma, golden, local = 0.0, 0.0, 0.0
    for Ef, occ in ((E - w, N + 1), (E + w, N)):
        if Ef <= 0:
            continue
        th = phase(Ef)
        sig = np.sum(double*Dm*np.cos(ka*sites)*chain_green(Ef, sites))
        from_sigma += -2*occ*sig.imag
        v = 2*hop*a*np.sin(th)
        golden += occ*(mesh_kernel((ka - th)/a)
                       + mesh_kernel((ka + th)/a))/v
        local += -2*occ*D0*chain_inverse(Ef)[40, 40].imag
    assert abs(from_sigma/golden - 1) < 3e-4      # finite 1/|x| sum
    # mesh dispersion and reciprocal-lattice shifts: below two percent
    assert abs(from_sigma/total_rate(E, kernel) - 1) < 0.02
    assert abs(local/total_rate(E, flat(a)) - 1) < 0.01
del Dm, double, sites

# --- Mobility: ladder against Monte Carlo, four standard errors and a half
# Both use the parabolic band, so the diagonal mobility scales exactly as 1/a
mu_full, mu_diag = mobility(kernel), mobility(flat(a))
assert abs(mobility(kernel, rungs=20, nodes=90)/mu_full - 1) < 1e-3
mc_full, err_full = monte_carlo(kernel)
mc_diag, err_diag = monte_carlo(flat(a))
for mu, mc, err in ((mu_full, mc_full, err_full),
                    (mu_diag, mc_diag, err_diag)):
    assert err < 0.02*mu and abs(mc - mu) < 4.5*err


def energy_loss(E, ker):
    (ef, eb), (af, ab) = channels(E, ker)
    return float(w*(ef + eb - af - ab))


fix_mu = mu_diag/mu_full
fix_loss = energy_loss(E_hot, kernel)/energy_loss(E_hot, flat(a))
assert fix_loss > fix_mu > 1

# --- Retained bandwidth, hot-electron emission
k_hot = np.sqrt(2*mass*E_hot)
k_em = np.sqrt(2*mass*(E_hot - w))
qf, qb = k_hot - k_em, k_hot + k_em
m_idx = np.arange(20001)
D_row = real_kernel(m_idx*a)


def partial(row, q):
    terms = 2*a*row*np.cos(q*a*m_idx)
    terms[0] /= 2
    return np.cumsum(terms)


pf, pb = partial(D_row, qf), partial(D_row, qb)
ref_f, ref_b = mesh_kernel(qf), mesh_kernel(qb)
for p, ref, q in ((pf, ref_f, qf), (pb, ref_b, qb)):
    bound = 2*a*D_row[1:]/np.sin(q*a/2)
    assert np.all(np.abs(p[:-1] - ref) <= bound + 1e-4*ref)


def needed_band(total, ref):
    """Smallest half-width from which the error against ref stays below 2%."""
    return (np.nonzero(np.abs(total/ref - 1) > 0.02)[0][-1] + 1)*a


band_fr = needed_band(pf + pb, ref_f + ref_b)
exp_row = D0*np.exp(-m_idx*a/(s*np.sqrt(np.pi/2)))
pe = partial(exp_row, qf) + partial(exp_row, qb)
band_exp = needed_band(pe, pe[-1])
assert band_fr > 3*band_exp

q_grid = np.linspace(0, np.pi/a, 4001)
m20 = np.arange(1, 21)
cos20 = np.cos(np.outer(q_grid*a, m20))
sharp = a*(D0 + 2*cos20 @ D_row[1:21])
triangle = a*(D0 + 2*cos20 @ (D_row[1:21]*(1 - m20/21)))
assert sharp.min() < 0 < triangle.min()

range_scan = []
for ell in (1, 10, 100, 1000):
    row = D_row*np.exp(-m_idx*a*ANG/ell)
    f, b = partial(row, qf)[-1], partial(row, qb)[-1]
    range_scan.append((ell, 2*a*D0/(f + b), f/(f + b)))
assert abs(range_scan[0][1] - 1) < 0.05 and range_scan[-1][1] < 0.3

# --- Size of neglected effects
omega = 1/(mass*s*s)
gap = 1.42/HA
alpha_np = (1 - mass)**2/gap
heavy = mass*(1 + 2*alpha_np*(omega + kT/2))
fix_heavy = mobility(flat(a), heavy)/mobility(kernel, heavy)
n_line = 1e5*A0*100                              # 1e5 per cm


def screened(q):
    return kernel(q)/(1 + n_line/kT*g(q)/kappa_inf)**2


mu_scr = mobility(screened)
fix_scr = mobility(flat(a, origin_value(screened)))/mu_scr
edge_occ = n_line*np.pi/np.sqrt(2*np.pi*mass*kT)
polaron = beta*np.sqrt(mass/(2*w))
modulus = 1.4e11*A0**3/(HA*sc.e)
D_ac = (7/HA)**2*kT/modulus/(2*np.pi*s*s)
rate_ac = 2*D_ac/np.sqrt(2*E_th/mass)

# --- Output
print(f"mass {mass} m_e; kappa_inf {kappa_inf}; kappa_0 {kappa_0}")
print(f"phonon {w*HA:.3f} eV; T {T:.0f} K; kT {kT*HA:.5f} eV; N {N:.4f}")
print(f"s {s*ANG:.1f} A; mesh a {a*ANG:.1f} A; b {beta:.5f}")
print(f"D(x=0) {D0*HA**2:.4e} eV^2")
for name, E in (("thermal", E_th), ("hot", E_hot)):
    ch = channels(E, kernel)
    full, diag = total_rate(E, kernel), total_rate(E, flat(a))
    share = float(sum(c[0] for c in ch))/full
    print(f"{name}: E {E*HA:.5f} eV; k {np.sqrt(2*mass*E)/ANG:.5f} 1/A")
    print(f"  rate full {full*PER_PS:.4f}, diagonal {diag*PER_PS:.4f} 1/ps")
    print(f"  diagonal/full {diag/full:.4f}; forward share {share:.4f}")
    print(f"  momentum loss full {momentum_rate(E, kernel)*PER_PS:.4f},"
          f" diagonal {momentum_rate(E, flat(a))*PER_PS:.4f} 1/ps")
    print(f"  parabolic-band crossover mesh a* {a*full/diag*ANG:.2f} A"
          f" = {a*full/diag*ANG/10:.3f} nm")
    print(f"  broadening hbar*rate {full*HA:.5f} eV")
print(f"mobility full {mu_full*MOB:.0f} cm2/Vs")
print(f"  Monte Carlo {mc_full*MOB:.0f} +- {err_full*MOB:.0f} cm2/Vs")
for mesh in (2.5, 5.0, 10.0):
    print(f"mobility diagonal, mesh {mesh:.1f} A:"
          f" {mobility(flat(mesh/ANG))*MOB:.0f} cm2/Vs")
print(f"  Monte Carlo, mesh 5 A: {mc_diag*MOB:.0f}"
      f" +- {err_diag*MOB:.0f} cm2/Vs")
print(f"factor repairing mobility {fix_mu:.3f}")
print(f"factor repairing hot energy loss {fix_loss:.3f}")
print(f"hot loss/full after mobility repair {fix_mu/fix_loss:.3f}")
print(f"hot emission: q_f {qf/ANG:.5f}, q_b {qb/ANG:.5f} 1/A")
print("half-band (A), full = mesh sum: total/full, forward/full, backward/full")
for M in (0, 5, 14, 40, 100, 800):
    print(f"  {M*a*ANG:.0f}: {(pf[M]+pb[M])/(ref_f+ref_b):.4f},"
          f" {pf[M]/ref_f:.4f}, {pb[M]/ref_b:.4f}")
print(f"half-band for 2% of full mesh sum: Froehlich {band_fr*ANG:.0f} A,"
      f" exponential {band_exp*ANG:.0f} A")
print(f"100 A band, min D(q)/(aD(0)): sharp {sharp.min()/(a*D0):.4f},"
      f" triangle {triangle.min()/(a*D0):.4f}")
print("imposed range (A): diagonal/full, forward share")
for ell, ratio, share in range_scan:
    print(f"  {ell}: {ratio:.4f}, {share:.4f}")
print(f"subband spacing {omega*HA:.4f} eV; first excited pair/ground"
      f" {2*np.exp(-omega/kT):.4f}")
print(f"nonparabolic mass (upper estimate) {heavy:.4f} m_e (gap {gap*HA:.2f} eV);"
      f" mobility factor {fix_heavy:.3f}")
print(f"static long-wave screening at 1e5/cm: mobility {mu_scr*MOB:.0f} cm2/Vs;"
      f" factor {fix_scr:.3f}")
print(f"band-edge occupation {edge_occ:.4f}; polaron coupling {polaron:.4f}")
print(f"acoustic rate (7 eV, 140 GPa) at kT/2 {rate_ac*PER_PS:.4f} 1/ps")
print("verified")
```

Running it gives:

```
mass 0.067 m_e; kappa_inf 10.9; kappa_0 12.9
phonon 0.036 eV; T 300 K; kT 0.02585 eV; N 0.3306
s 30.0 A; mesh a 5.0 A; b 0.01422
D(x=0) 1.5402e-04 eV^2
thermal: E 0.01293 eV; k 0.01508 1/A
  rate full 1.5166, diagonal 0.2319 1/ps
  diagonal/full 0.1529; forward share 0.7636
  momentum loss full -0.0390, diagonal 0.2319 1/ps
  parabolic-band crossover mesh a* 32.70 A = 3.270 nm
  broadening hbar*rate 0.00100 eV
hot: E 0.08000 eV; k 0.03751 1/A
  rate full 8.5712, diagonal 1.1348 1/ps
  diagonal/full 0.1324; forward share 0.8868
  momentum loss full 3.1693, diagonal 1.1348 1/ps
  parabolic-band crossover mesh a* 37.77 A = 3.777 nm
  broadening hbar*rate 0.00564 eV
mobility full 22816 cm2/Vs
  Monte Carlo 23313 +- 312 cm2/Vs
mobility diagonal, mesh 2.5 A: 150934 cm2/Vs
mobility diagonal, mesh 5.0 A: 75467 cm2/Vs
mobility diagonal, mesh 10.0 A: 37733 cm2/Vs
  Monte Carlo, mesh 5 A: 77171 +- 1224 cm2/Vs
factor repairing mobility 3.308
factor repairing hot energy loss 7.322
hot loss/full after mobility repair 0.452
hot emission: q_f 0.00969, q_b 0.06532 1/A
half-band (A), full = mesh sum: total/full, forward/full, backward/full
  0: 0.1337, 0.0761, 0.5535
  25: 0.8686, 0.6119, 2.7367
  70: 0.9661, 1.0919, 0.0509
  200: 1.2984, 1.3094, 1.2181
  500: 0.8941, 0.8578, 1.1584
  4000: 1.0128, 1.0164, 0.9868
half-band for 2% of full mesh sum: Froehlich 3735 A, exponential 100 A
100 A band, min D(q)/(aD(0)): sharp -0.1817, triangle 0.0852
imposed range (A): diagonal/full, forward share
  1: 0.9885, 0.5002
  10: 0.3375, 0.5597
  100: 0.1397, 0.8377
  1000: 0.1314, 0.8774
subband spacing 0.1264 eV; first excited pair/ground 0.0151
nonparabolic mass (upper estimate) 0.0784 m_e (gap 1.42 eV); mobility factor 2.973
static long-wave screening at 1e5/cm: mobility 24534 cm2/Vs; factor 3.769
band-edge occupation 0.0831; polaron coupling 0.0716
acoustic rate (7 eV, 140 GPa) at kT/2 0.4543 1/ps
verified
```
